# Steady Dopant Pile-up Ahead of a Regrowing Crystal Front: a program that tests the result

```python
"""Steady dopant pile-up ahead of a crystal front regrowing an amorphous layer.

Result under test:  C(x) - C0 = C0 * (1-k)/k * exp(-v*x/D)
  x  distance ahead of the front      C0 dopant concentration far ahead
  v  front speed                      D  dopant diffusivity, amorphous phase
  k  partition coefficient: crystal concentration / amorphous concentration
     at the front
Also tested: the approach to this state with regrown distance s (unit D/v),
and the independence of the steady state from dopant diffusion in the crystal.
Simulations use units in which D = v = C0 = 1.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import cho_solve_banded, cholesky_banded, lu_factor, lu_solve
from scipy.optimize import brentq


def regrow(k, h, distance, depth=30.0):
    """Lab-frame regrowth, slice by slice of width h.

    Each slice keeps k times its concentration; the rest goes into the next
    amorphous slice. Then the amorphous part diffuses for the time h/v.
    Returns the crystal profile and the final amorphous profile.
    """
    n = round(depth / h)
    r = 1.0 / h                       # D*dt/h**2 with dt = h/v
    band = np.zeros((2, n))
    band[0] = 1 + 2 * r
    band[0, 0] = 1 + r                # no diffusion into the crystal
    band[1, :-1] = -r
    factor = cholesky_banded(band, lower=True)
    c = np.ones(n)
    crystal = np.empty(round(distance / h))
    for i in range(len(crystal)):
        crystal[i] = k * c[0]
        rhs = np.append(c[1:], 1.0)
        rhs[0] += (1 - k) * c[0]
        rhs[-1] += r                  # undisturbed layer beyond the window
        c = cho_solve_banded((factor, True), rhs, check_finite=False)
    return crystal, c


def observables(k, h, distance, s_list):
    """Decay length, front excess, stored excess, crystal deficit, transient."""
    crystal, c = regrow(k, h, distance)
    e = c - 1
    near, far = round(1 / h), round(4 / h)
    length = 3.0 / np.log(e[near] / e[far])
    values = [length, e[0], e.sum() * h, (1 - crystal).sum() * h]
    return np.array(values + [crystal[round(s / h)] for s in s_list])


def extrapolated(k, distance, s_list, h=0.04):
    """Remove the first-order slice-width error using two widths."""
    coarse = observables(k, h, distance, s_list)
    fine = observables(k, h / 2, distance, s_list)
    return 2 * fine - coarse


def crystal_from_laplace(k, s):
    """Crystal concentration from the transformed front excess."""
    def excess(p):
        m = (1 + mp.sqrt(1 + 4 * p)) / 2
        return (1 - k) / (p * (m - 1 + k))
    return k * (1 + float(mp.invertlaplace(excess, s, method="talbot")))


def late_crystal(k, s):
    """Late-stage crystal concentration for k < 1/2."""
    return 1 - (1 - 2 * k) * np.exp(-k * (1 - k) * s)


# Lab-frame simulation against steady and transient formulas
sim = {}
for k_test, distance in ((0.1, 150.0), (0.4, 100.0), (2.0, 60.0)):
    got = extrapolated(k_test, distance, (3.0, 30.0))
    sim[k_test] = got
    amplitude = (1 - k_test) / k_test
    assert abs(got[0] - 1) < 1e-3
    assert abs(got[1] - amplitude) < 2e-3 * abs(amplitude)
    assert abs(got[2] - amplitude) < 3e-3 * abs(amplitude)
    assert abs(got[3] - amplitude) < 3e-3 * abs(amplitude)
    # The sudden start leaves a small slice-width error at early times.
    assert abs(got[4] - crystal_from_laplace(k_test, 3.0)) < 5e-3
    if k_test < 0.5:
        assert abs(got[5] - late_crystal(k_test, 30.0)) < 1e-3
    else:
        assert abs(got[5] - 1) < np.exp(-30.0 / 4)


def two_phase_front(k, d_crystal, h=0.05, half=25.0, t_end=200.0, dt=0.5):
    """Front-frame simulation with diffusion in the crystal, undoped seed.

    Leftward flux through each cell face is M @ c + b. At the front the
    amorphous value u and crystal value k*u carry equal total fluxes.
    """
    n = round(half / h)
    total = 2 * n
    M = np.zeros((total + 1, total))
    b = np.zeros(total + 1)
    M[0, 0] = 1.0
    for f in range(1, total):
        d = d_crystal if f < n else 1.0
        M[f, f - 1] = -d / h
        M[f, f] = d / h + 1
    w = 2 / h
    front = np.zeros(total)
    front[n] = w
    front[n - 1] = w * d_crystal
    front /= w * (1 + d_crystal * k) + k - 1
    M[n] = (d_crystal * w + 1) * k * front
    M[n, n - 1] -= d_crystal * w
    M[total, total - 1] = -1 / h
    b[total] = 1 / h + 1
    A = np.diff(M, axis=0) / h
    source = np.diff(b) / h
    factor = lu_factor(np.eye(total) - dt * A)
    c = np.concatenate((np.zeros(n), np.ones(n)))
    for _ in range(round(t_end / dt)):
        c = lu_solve(factor, c + dt * source)
    return front @ c, (c[n:] - 1).sum() * h, c[n - 1]


k_two, d_two = 0.3, 0.5
front_two, stored_two, crystal_two = two_phase_front(k_two, d_two)
assert abs(front_two * k_two - 1) < 1e-3
assert abs(crystal_two - 1) < 1e-3
# One-sided transport differences give an error of order the cell width.
assert abs(stored_two / ((1 - k_two) / k_two) - 1) < 0.04

# Worked example: model dopant in amorphous silicon, illustrative values,
# with no dopant diffusion in the crystal
T = 788.0                 # K
D_cm = 1e-15              # cm2/s
v = 0.02                  # nm/s
k = 0.01
C0 = 1e18                 # cm^-3
layer = 2000.0            # nm
regrown = 1800.0          # nm
D = D_cm * 1e14           # nm2/s
length = D / v            # nm
C_front = C0 / k
excess_front = C0 * (1 - k) / k
stored = excess_front * length * 1e-7
s_example = regrown / length
fraction = late_crystal(k, s_example)
coarse = regrow(k, 0.08, s_example + 1, 20.0)[0][round(s_example / 0.08)]
fine = regrow(k, 0.04, s_example + 1, 20.0)[0][round(s_example / 0.04)]
fraction_sim = 2 * fine - coarse
assert abs(fraction_sim - fraction) < 1e-3
settle = length / (k * (1 - k))

# Sizes of neglected effects
kB_eV = constants.k / constants.e
a = 0.25                  # nm, rough hop distance


def hop_balance(q):
    return v * q - D / a**2 * (2 * np.cosh(q * a) - 2)


q_hop = brentq(hop_balance, 0.5 / length, 2 / length, xtol=1e-14)
hop_shift = 1 / (q_hop * length) - 1
density_gap = 0.02        # amorphous less dense, rough
density_shift = 1 / (1 - density_gap) - 1
site_density = 5e22       # cm^-3, rough
E_D, E_v, dT = 1.5, 2.7, 5.0
thermal = np.exp((E_v - E_D) / kB_eV * (1 / (T + dT) - 1 / T)) - 1
field = 0.1 * kB_eV * T / length * 10      # V/nm to MV/cm
t_layer = layer / v
grain_volume = quad(lambda t: 4 * np.pi / 3 * (v * (t_layer - t))**3,
                    0, t_layer)[0]
nucleation_limit = 0.01 / grain_volume * 1e21

print("TESTS (lengths in D/v, concentrations in C0)")
for k_test, got in sim.items():
    print(f"k={k_test}: simulated decay length {got[0]:.4f}")
    print(f"  front excess: simulated {got[1]:.4f},"
          f" formula {(1 - k_test) / k_test:.4f}")
    print(f"  stored excess {got[2]:.4f}, crystal deficit {got[3]:.4f}")
    print(f"  crystal at s=3: simulated {got[4]:.4f},"
          f" Laplace {crystal_from_laplace(k_test, 3.0):.4f}")
print(f"k=0.1, s=30: simulated {sim[0.1][5]:.4f},"
      f" late formula {late_crystal(0.1, 30.0):.4f}")
print(f"crystal diffusivity {d_two} D, k={k_two}:"
      f" front {front_two:.4f}, 1/k {1 / k_two:.4f}")
print("EXAMPLE: model dopant in amorphous silicon, immobile in the crystal")
print(f"temperature {T:.0f} K = {T - constants.zero_Celsius:.0f} C")
print(f"D = {D_cm:.1e} cm2/s = {D:.2f} nm2/s")
print(f"v = {v:.3f} nm/s, k = {k:.3f}, C0 = {C0:.1e} cm^-3")
print(f"layer thickness {layer:.0f} nm")
print(f"decay length D/v = {length:.2f} nm")
print(f"steady front concentration {C_front:.3e} cm^-3")
print(f"steady front excess {excess_front:.3e} cm^-3")
for x in (5.0, 10.0, 20.0, 40.0):
    print(f"steady excess at {x:.0f} nm:"
          f" {excess_front * np.exp(-x / length):.3e} cm^-3")
print(f"stored excess dose {stored:.3e} cm^-2")
print(f"whole-layer dose {C0 * layer * 1e-7:.3e} cm^-2")
print(f"settling distance D/[k(1-k)v] = {settle:.0f} nm")
print(f"after {regrown:.0f} nm: s = {s_example:.0f}")
print(f"  crystal/C0: formula {fraction:.4f}, simulated {fraction_sim:.4f}")
print(f"  front concentration {fraction * C_front:.3e} cm^-3")
print(f"  layer left: {(layer - regrown) / length:.0f} decay lengths")
print("NEGLECTED EFFECTS, rough sizes")
print(f"atomic hops of {a} nm: length changes by {100 * hop_shift:.3f} %")
print(f"density gap {100 * density_gap:.0f} %:"
      f" front concentration up {100 * density_shift:.1f} %")
print(f"sites filled by dopant at front {100 * C_front / site_density:.2f} %")
print(f"activation energies: D {E_D} eV, v {E_v} eV")
print(f"temperature {dT:.0f} K higher: length changes {100 * thermal:.1f} %")
print(f"front speed doubled by dopant: length {D / (2 * v):.2f} nm")
print(f"field shifting v/D by 10 %: {field:.4f} MV/cm")
print(f"time to regrow layer {t_layer:.2e} s = {t_layer / 3600:.1f} h")
print(f"nucleation rate keeping grains below 1 %: {nucleation_limit:.2e} cm^-3 s^-1")
print("success")
```

Running it gives:

```
TESTS (lengths in D/v, concentrations in C0)
k=0.1: simulated decay length 1.0001
  front excess: simulated 9.0000, formula 9.0000
  stored excess 9.0000, crystal deficit 9.0000
  crystal at s=3: simulated 0.3787, Laplace 0.3789
k=0.4: simulated decay length 1.0001
  front excess: simulated 1.5000, formula 1.5000
  stored excess 1.5000, crystal deficit 1.5000
  crystal at s=3: simulated 0.8316, Laplace 0.8316
k=2.0: simulated decay length 1.0001
  front excess: simulated -0.5000, formula -0.5000
  stored excess -0.5000, crystal deficit -0.5000
  crystal at s=3: simulated 1.0340, Laplace 1.0340
k=0.1, s=30: simulated 0.9463, late formula 0.9462
crystal diffusivity 0.5 D, k=0.3: front 3.3333, 1/k 3.3333
EXAMPLE: model dopant in amorphous silicon, immobile in the crystal
temperature 788 K = 515 C
D = 1.0e-15 cm2/s = 0.10 nm2/s
v = 0.020 nm/s, k = 0.010, C0 = 1.0e+18 cm^-3
layer thickness 2000 nm
decay length D/v = 5.00 nm
steady front concentration 1.000e+20 cm^-3
steady front excess 9.900e+19 cm^-3
steady excess at 5 nm: 3.642e+19 cm^-3
steady excess at 10 nm: 1.340e+19 cm^-3
steady excess at 20 nm: 1.813e+18 cm^-3
steady excess at 40 nm: 3.321e+16 cm^-3
stored excess dose 4.950e+13 cm^-2
whole-layer dose 2.000e+14 cm^-2
settling distance D/[k(1-k)v] = 505 nm
after 1800 nm: s = 360
  crystal/C0: formula 0.9722, simulated 0.9725
  front concentration 9.722e+19 cm^-3
  layer left: 40 decay lengths
NEGLECTED EFFECTS, rough sizes
atomic hops of 0.25 nm: length changes by 0.021 %
density gap 2 %: front concentration up 2.0 %
sites filled by dopant at front 0.20 %
activation energies: D 1.5 eV, v 2.7 eV
temperature 5 K higher: length changes -10.5 %
front speed doubled by dopant: length 2.50 nm
field shifting v/D by 10 %: 0.0136 MV/cm
time to regrow layer 1.00e+05 s = 27.8 h
nucleation rate keeping grains below 1 %: 1.19e+04 cm^-3 s^-1
success
```
